# Donor Spacing and the Cube-Root Lowering of the Ionization Energy: test program

```python
# Result under test, in a cell model: ionized donors of concentration N lower
# the ionization energy of a shallow donor by
# beta*e^2*N^(1/3)/(4 pi eps0 eps_r) when dilute.
# In a neutral spherical cell of radius R, (4 pi/3) R^3 N = 1, the ionization
# energy is 1/2 - 3/(2R) + 3/(2R^3) + ... in effective atomic units
# (length a* = eps_r/m bohr, energy m/eps_r^2 hartree).
# The escape threshold is the potential at the cell surface, taken as zero.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import gamma


def ground_energy(potential, r_max=60.0):
    """Lowest s level; two grids combined to cancel the h^2 error."""
    levels = []
    for h in (0.02, 0.01):
        r = h * np.arange(1, int(round(r_max / h)))
        diagonal = 1 / h**2 + potential(r)
        off = np.full(len(r) - 1, -0.5 / h**2)
        value = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                 select='i', select_range=(0, 0))[0]
        levels.append(value)
    return (4 * levels[1] - levels[0]) / 3


def cell_binding(R):
    def potential(r):
        inside = -1 / r + 1.5 / R - r**2 / (2 * R**3)
        return np.where(r < R, inside, 0.0)
    return -ground_energy(potential)


def debye_binding(length):
    return -ground_energy(lambda r: -np.exp(-r / length) / r)


# Solver check on the isolated donor
isolated = -ground_energy(lambda r: -1 / r)
assert abs(isolated - 0.5) < 1e-7

# Pair of ions: barrier top found numerically, first-order level shift by
# quadrature; polarization and sharing of the electron are left out
s = 6.0
top = minimize_scalar(lambda x: 1 / x + 1 / (s - x),
                      bounds=(0.1 * s, 0.8 * s), method='bounded',
                      options={'xatol': 1e-10})
saddle = -top.fun
attraction = dblquad(
    lambda eta, xi: 0.5 * s**2 * (xi + eta) * np.exp(-s * (xi + eta)),
    1, 1 + 40 / s, -1, 1, epsabs=1e-11, epsrel=1e-11)[0]
neutral_field = 1 / s - attraction
assert abs(neutral_field - (1 + 1 / s) * np.exp(-2 * s)) < 1e-9
pair_lowering = -saddle - attraction
assert abs(pair_lowering - 3 / s) < 2e-5

# Mean inverse nearest distance for random points in a periodic unit box
rng = np.random.default_rng(12)
count = 60000
points = rng.random((count, 3))
near = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1]
random_sample = np.mean(1 / near) / count**(1 / 3)
cell_factor = (4 * np.pi / 3)**(1 / 3)
random_formula = gamma(2 / 3) * cell_factor
assert abs(random_sample / random_formula - 1) < 0.02


# Potential of the uniform background, summed shell by shell
def background(r, R):
    inner = quad(lambda t: 3 * t**2 / R**3 / r, 0, r)[0] if r > 0 else 0.0
    return inner + quad(lambda t: 3 * t / R**3, r, R)[0]


for r in (0.0, 1.3, 4.0, 7.0):
    expected = 1.5 / 7 - r**2 / (2 * 7**3)
    assert abs(background(r, 7.0) - expected) < 1e-10

# Expansion of the bound level; the second term is itself resolved
R_test = 20.0
binding_test = cell_binding(R_test)
cubic_term = binding_test - (0.5 - 1.5 / R_test)
assert abs(cubic_term / (1.5 / R_test**3) - 1) < 0.005
slope_dilute = (np.log((0.5 - cell_binding(40.0))
                       / (0.5 - cell_binding(80.0))) / np.log(8))
assert abs(slope_dilute - 1 / 3) < 1e-3


# Relaxed background: electrostatic energy per cell, then d(N*energy)/dN
def energy_density(N):
    R = (3 / (4 * np.pi * N))**(1 / 3)
    ion_part = -background(0.0, R)
    self_part = 0.5 * quad(
        lambda r: 3 * r**2 / R**3 * background(r, R), 0, R)[0]
    return N * (ion_part + self_part)


N_test, step = 1e-3, 1e-6
relaxed = -(energy_density(N_test + step)
            - energy_density(N_test - step)) / (2 * step)
beta_relaxed = relaxed / N_test**(1 / 3)
assert abs(beta_relaxed / (1.2 * cell_factor) - 1) < 1e-5
beta_cell = 1.5 * cell_factor

# Worked example: round model parameters
eps_r, mass, temperature, K = 10.0, 0.25, 300.0, 0.1
bohr = const.physical_constants['Bohr radius'][0]
hartree = const.physical_constants['Hartree energy'][0]
meV = 1e-3 * const.e
a_star = eps_r / mass * bohr
unit = mass / eps_r**2 * hartree / meV
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r)
alpha = beta_cell * coulomb / meV * 100
alpha_relaxed = beta_relaxed * coulomb / meV * 100


def cell_radius(N_cm):
    return (3 / (4 * np.pi * N_cm * 1e6))**(1 / 3)


def debye_length(N_cm):
    return np.sqrt(const.epsilon_0 * eps_r * const.k * temperature
                   / (N_cm * 1e6 * const.e**2))


print(f"relative permittivity {eps_r:.1f}, mass {mass:.2f} m_e")
print(f"donor radius a* = {a_star * 1e9:.3f} nm")
print(f"isolated ionization energy = {unit / 2:.2f} meV")
print(f"pair at s = {s:.1f} a*: saddle = {saddle:.6f} eff. a.u.")
print(f"  bound-level attraction = {attraction:.6f} eff. a.u.")
print(f"  static neutral-neighbour remainder = {neutral_field:.2e} eff. a.u.")
print(f"  first-order net lowering = {pair_lowering:.6f} eff. a.u.")
print(f"random mean d/r_near: sampled {random_sample:.3f},"
      f" formula {random_formula:.3f}")
print(f"beta, frozen cell = {beta_cell:.4f}")
print(f"beta, relaxed background = {beta_relaxed:.4f}")
print(f"R = {R_test:.0f} a*: numerical binding {binding_test:.7f} eff. a.u.")
print(f"  part beyond 1/2-3/(2R) = {cubic_term:.4e} eff. a.u.")
print(f"  predicted 3/(2R^3) = {1.5 / R_test**3:.4e} eff. a.u.")
print(f"exponent from R = 80 to 40 a* = {slope_dilute:.5f}")
print(f"alpha, frozen cell = {alpha:.3e} meV cm")
print(f"alpha, relaxed background = {alpha_relaxed:.3e} meV cm")
print(f"K = {K:.1f}: factor K^(1/3) = {K**(1 / 3):.4f}")
print(f"  alpha referred to N_D, evenly spread ions only = {alpha * K**(1 / 3):.3e} meV cm")

densities = (1e15, 1e16, 1e17, 1e18)
lowerings = []
for N in densities:
    radius = cell_radius(N)
    R = radius / a_star
    leading = alpha * N**(1 / 3)
    two_terms = unit * (1.5 / R - 1.5 / R**3)
    numerical = unit * (0.5 - cell_binding(R))
    lowerings.append(numerical)
    if N < 5e17:
        assert abs(two_terms / numerical - 1) < 0.005
        assert abs(leading / numerical - 1) < 0.04
    print(f"N = {N:.0e} cm^-3: R = {radius * 1e9:.2f} nm = {R:.2f} a*")
    print(f"  lowering (meV): leading {leading:.2f},"
          f" two-term {two_terms:.2f}, numerical {numerical:.2f}")
    print(f"  remaining ionization energy = {unit / 2 - numerical:.2f} meV")
    print(f"  Debye length/R at {temperature:.0f} K, n = N:"
          f" {debye_length(N) / radius:.2f}")
exponents = np.diff(np.log(lowerings)) / np.log(10)
assert abs(exponents[0] - 1 / 3) < 0.005
print("local exponents between these N: "
      + ", ".join(f"{value:.4f}" for value in exponents))

# Extrapolated zero of the leading formula is not loss of binding
N_zero = (unit / 2 / alpha)**3
R_zero = cell_radius(N_zero) / a_star
binding_zero = cell_binding(R_zero) * unit
assert abs(R_zero - 3) < 1e-6 and binding_zero > 0.5
print(f"leading formula reaches zero at N = {N_zero:.3e} cm^-3")
print(f"  R there = {R_zero:.3f} a*, cell binding = {binding_zero:.2f} meV")

# Weak screening: a different length and therefore a different exponent
weak = []
for N in (1e13, 1e14):
    length = debye_length(N) / a_star
    shift = 0.5 - debye_binding(length)
    assert abs(shift * length - 1) < 0.01
    weak.append(shift)
    print(f"Debye case N = {N:.0e} cm^-3: length = {length:.1f} a*,"
          f" length/R = {debye_length(N) / cell_radius(N):.2f}")
    print(f"  lowering = {shift * unit:.4f} meV,"
          f" lowering*length = {shift * length:.4f}")
weak_slope = np.log(weak[1] / weak[0]) / np.log(10)
assert abs(weak_slope - 0.5) < 0.003
print(f"Debye-case exponent = {weak_slope:.4f}")
print("every check passed")
```

Printed output:

```
relative permittivity 10.0, mass 0.25 m_e
donor radius a* = 2.117 nm
isolated ionization energy = 34.01 meV
pair at s = 6.0 a*: saddle = -0.666667 eff. a.u.
  bound-level attraction = 0.166659 eff. a.u.
  static neutral-neighbour remainder = 7.17e-06 eff. a.u.
  first-order net lowering = 0.500007 eff. a.u.
random mean d/r_near: sampled 2.201, formula 2.183
beta, frozen cell = 2.4180
beta, relaxed background = 1.9344
R = 20 a*: numerical binding 0.4251876 eff. a.u.
  part beyond 1/2-3/(2R) = 1.8762e-04 eff. a.u.
  predicted 3/(2R^3) = 1.8750e-04 eff. a.u.
exponent from R = 80 to 40 a* = 0.33311
alpha, frozen cell = 3.482e-05 meV cm
alpha, relaxed background = 2.785e-05 meV cm
K = 0.1: factor K^(1/3) = 0.4642
  alpha referred to N_D, evenly spread ions only = 1.616e-05 meV cm
N = 1e+15 cm^-3: R = 62.04 nm = 29.31 a*
  lowering (meV): leading 3.48, two-term 3.48, numerical 3.48
  remaining ionization energy = 30.54 meV
  Debye length/R at 300 K, n = N: 1.93
N = 1e+16 cm^-3: R = 28.79 nm = 13.60 a*
  lowering (meV): leading 7.50, two-term 7.46, numerical 7.46
  remaining ionization energy = 26.55 meV
  Debye length/R at 300 K, n = N: 1.31
N = 1e+17 cm^-3: R = 13.37 nm = 6.31 a*
  lowering (meV): leading 16.16, two-term 15.76, numerical 15.75
  remaining ionization energy = 18.27 meV
  Debye length/R at 300 K, n = N: 0.89
N = 1e+18 cm^-3: R = 6.20 nm = 2.93 a*
  lowering (meV): leading 34.82, two-term 30.76, numerical 30.01
  remaining ionization energy = 4.01 meV
  Debye length/R at 300 K, n = N: 0.61
local exponents between these N: 0.3315, 0.3244, 0.2801
leading formula reaches zero at N = 9.323e+17 cm^-3
  R there = 3.000 a*, cell binding = 4.45 meV
Debye case N = 1e+13 cm^-3: length = 564.7 a*, length/R = 4.15
  lowering = 0.1203 meV, lowering*length = 0.9987
Debye case N = 1e+14 cm^-3: length = 178.6 a*, length/R = 2.83
  lowering = 0.3794 meV, lowering*length = 0.9958
Debye-case exponent = 0.4988
every check passed
```
